\section*{Question: turn-on of a microplasma in a silicon p--n junction}

A reverse-biased silicon junction contains one microplasma, modelled as a multiplication zone $0<x<d$ with its p side at $x=0$. Electrons drift towards $x=d$ and holes towards $x=0$. The bias is applied at $t=0$ and then held constant. The premises are:

\begin{enumerate}
\item In a path element $dx$ each electron ionises with probability $\alpha\,dx+o(dx)$, independently of the other electrons and of its own past. Each ionisation adds one electron and one hole at the same $x$. The coefficient $\alpha>0$ is constant, holes do not ionise inside the zone, and no carrier is lost there.
\item Single starting electrons enter at $x=0$ as a Poisson process of rate $\nu_0$. The avalanches they start do not influence one another.
\item Criterion A: there is no feedback, and the microplasma turns on when one avalanche delivers more than $n_c$ electrons at $x=d$, where $n_c\ge 1$ is an integer.
\item Criterion B: each hole that reaches $x=0$ releases one new electron there with probability $\gamma>0$, independently of the other holes. The microplasma turns on when the resulting chain of avalanches never dies out. The size threshold of criterion A is not applied.
\end{enumerate}

The statistical time lag is the time from $t=0$ to the entry of the first starting electron that leads to turn-on. The growth time of the avalanche or chain is not part of it.

Find the distribution of avalanche sizes, the turn-on probability per starting electron under each criterion, and the distribution of the lag. Evaluate the results for a model junction.

\section*{Solution}

\subsection*{(a) Avalanche size distribution [5 marks]}

Let $P_n(x)$ be the probability that the avalanche of one starting electron contains $n$ electrons at $x$, the starting electron included. With $n$ electrons present, an ionisation in $dx$ has probability $n\alpha\,dx+o(dx)$. The state $n$ is left by such an event and is entered from $n-1$, so that
\begin{equation}
\frac{dP_n}{dx}=\alpha\left[(n-1)P_{n-1}-nP_n\right],\qquad P_n(0)=\delta_{n1}.
\label{master}
\end{equation}
For $n=1$ the first term vanishes and $P_1=e^{-\alpha x}$. This is the case $n=1$ of the formula
\begin{equation}
P_n(x)=e^{-\alpha x}\left(1-e^{-\alpha x}\right)^{n-1},
\label{furryx}
\end{equation}
which is now proved by induction. Let it hold for $n-1$, with $n\ge2$. Multiplying \eqref{master} by $e^{n\alpha x}$ and collecting the terms in $P_n$ gives
\begin{equation}
\frac{d}{dx}\left(e^{n\alpha x}P_n\right)
=\alpha(n-1)e^{n\alpha x}P_{n-1}
=\alpha(n-1)e^{\alpha x}\left(e^{\alpha x}-1\right)^{n-2}
=\frac{d}{dx}\left(e^{\alpha x}-1\right)^{n-1}.
\end{equation}
Both differentiated functions vanish at $x=0$, so they are equal. Division by $e^{n\alpha x}$ yields \eqref{furryx} for $n$ and completes the induction.

At $x=d$, with $M=e^{\alpha d}>1$, the size distribution is
\begin{equation}
P(n)=\frac1M\left(1-\frac1M\right)^{n-1},\qquad n=1,2,\dots
\label{furry}
\end{equation}
Write $w=1-1/M$. Differentiating the geometric series once and twice with respect to $w$ gives
\begin{equation}
\langle n\rangle=\frac{1}{M}\,\frac{1}{(1-w)^2}=M,\qquad
\langle n(n-1)\rangle=\frac{w}{M}\,\frac{2}{(1-w)^3}=2M(M-1).
\end{equation}
Hence $M$ is the mean multiplication, and the variance is $2M(M-1)+M-M^2=M(M-1)$.

\subsection*{(b) Probability of a large avalanche [4 marks]}

Summing \eqref{furry} over $n>n_c$ gives
\begin{equation}
p_A=\sum_{n=n_c+1}^{\infty}P(n)=\left(1-\frac1M\right)^{n_c}.
\label{tail}
\end{equation}
To compare this with an exponential, use $\ln(1+u)<u$ for $u>-1$, $u\neq0$. The choice $u=-1/M$ gives $\ln(1-1/M)<-1/M$. The choice $u=1/(M-1)$ gives $\ln(1-1/M)=-\ln[1+1/(M-1)]>-1/(M-1)$. Therefore
\begin{equation}
e^{-n_c/(M-1)}<p_A<e^{-n_c/M}.
\label{bounds}
\end{equation}
The ratio of the upper to the lower bound is $\exp\{n_c/[M(M-1)]\}$. When $n_c/[M(M-1)]\to0$ this ratio tends to 1, and
\begin{equation}
p_A\simeq e^{-n_c/M}.
\end{equation}

\subsection*{(c) Distribution of the time lag [4 marks]}

Let each starting electron cause turn-on with probability $p>0$. The number $k$ of starting electrons up to time $t$ is Poisson distributed with mean $\nu_0t$. The lag $t_s$ exceeds $t$ if all $k$ of them fail, so
\begin{equation}
\Pr(t_s>t)=\sum_{k=0}^{\infty}e^{-\nu_0t}\frac{(\nu_0t)^k}{k!}(1-p)^k=e^{-p\nu_0t}.
\label{lag}
\end{equation}
The lag is exponentially distributed, with mean
\begin{equation}
\tau=\int_0^\infty t\,p\nu_0e^{-p\nu_0t}\,dt=\frac{1}{p\nu_0}.
\label{mean}
\end{equation}
For criterion A, \eqref{tail} gives
\begin{equation}
\tau_A=\frac{1}{\nu_0}\left(1-\frac1M\right)^{-n_c}\simeq\frac{e^{n_c/M}}{\nu_0},
\label{tauA}
\end{equation}
where the last form holds in the limit stated in (b). By \eqref{bounds} it lies below $\tau_A$.

\subsection*{(d) Number of successors under feedback [3 marks]}

An avalanche of $n$ electrons has produced $n-1$ holes. Each hole yields one successor with probability $\gamma$ and none with probability $1-\gamma$, so it contributes a factor $1-\gamma+\gamma s$ to the generating function of the number of successors. Averaging over \eqref{furry} gives
\begin{equation}
G(s)=\sum_{n=1}^{\infty}P(n)\left[1-\gamma(1-s)\right]^{n-1}
=\frac{1/M}{1-(1-1/M)\left[1-\gamma(1-s)\right]}.
\end{equation}
Multiplying numerator and denominator by $M$ leads to
\begin{equation}
G(s)=\frac{1}{1+\mu(1-s)},\qquad \mu=\gamma(M-1).
\label{G}
\end{equation}
Since $G'(1)=\mu$, the mean number of successors per avalanche is $\mu$.

\subsection*{(e) Survival of the chain [4 marks]}

Let $r_g$ be the probability that generation $g$ of the chain is not empty. Generation 0 is the starting electron, so $r_0=1$. Generation $g+1$ is empty if, for every first-generation successor, the $g$th generation of its own chain is empty. These chains are independent, hence
\begin{equation}
1-r_{g+1}=G(1-r_g)=\frac{1}{1+\mu r_g}
\quad\Longrightarrow\quad
\frac{1}{r_{g+1}}=1+\frac{1}{\mu}\,\frac{1}{r_g}.
\end{equation}
Iteration from $r_0=1$ gives
\begin{equation}
\frac{1}{r_g}=\sum_{j=0}^{g}\mu^{-j}.
\label{rg}
\end{equation}
For $\mu\le1$ the sum diverges as $g\to\infty$, so the chain dies out with probability 1. For $\mu>1$ it converges to $\mu/(\mu-1)$. The survival probability and the mean lag are then
\begin{equation}
p_B=1-\frac1\mu,\qquad \tau_B=\frac{\mu}{(\mu-1)\nu_0}\qquad(\mu>1).
\label{pB}
\end{equation}

\subsection*{(f) Numerical illustration [5 marks]}

The model junction is at 300 K. Its assumed parameters are $\alpha=$ 0.01 nm$^{-1}$, $d=$ 500 nm, $\nu_0=$ 100 s$^{-1}$ and, for criterion B, $\gamma=$ 0.01. The mean multiplication is $M=$ 148.

The threshold $n_c$ is fixed by space charge. All electrons are taken to drift at the same velocity, so an avalanche forms a plane sheet. The sheet is assumed to fill uniformly a circle of diameter 500 nm and area $A$. By Gauss's law the normal field jumps across the sheet by $ne/(\varepsilon_0\varepsilon_rA)$ in magnitude. Turn-on under criterion A is assumed to require a jump greater than $\Delta F=$ 0.005 V/nm at $x=d$. Since $n$ is an integer, this means $n>n_c$ with
\begin{equation}
n_c=\left\lfloor\frac{\varepsilon_0\varepsilon_rA\,\Delta F}{e}\right\rfloor .
\end{equation}
With the compiled static dielectric constant of silicon, $\varepsilon_r=$ 11.7 (Ioffe Institute, 300 K), the threshold is $n_c=$ 634.

\textbf{Criterion A.} Equation \eqref{tail} gives $p_A=$ 0.0138, and \eqref{tauA} gives $\tau_A=$ 0.727 s. The exponential form $e^{n_c/M}/\nu_0$ gives 0.717 s, which is lower by 1.4\,\%. By \eqref{lag}, the probability that the junction has not turned on within 1 s is 0.253.

\textbf{Criterion B.} The mean number of successors is $\mu=$ 1.47, which exceeds 1. Equation \eqref{pB} gives $p_B=$ 0.322 and $\tau_B=$ 0.0311 s. For these parameters the mean lag under criterion A is 23.4 times that under criterion B.